# Reading the doping near a silicon surface from C–V data

The slope of $1/C^2$ against gate voltage gives an apparent doping. These problems derive the factor that converts it into the true doping near the surface. At each **Predict** line, stop and commit to an answer before reading on.

**Premises and conventions.**

- The silicon is p-type, and its acceptors are fully ionised. Their density $N$ is uniform from the surface to a field-free, neutral interior. This is what "locally uniform" means here.
- Holes follow Boltzmann statistics and stay in equilibrium during both the sweep and the small signal. Electron charge and interface traps are left out.
- The potential $\psi$ is zero in the neutral interior and $\psi_s$ at the surface. With $V_T=k_BT/q$, the reduced surface potential is $u=\psi_s/V_T$, positive in depletion.
- $\varepsilon_s$ is the permittivity of silicon. Capacitances and charges are per unit area. $Q$ is minus the semiconductor charge, so $Q>0$ for $u>0$.

Two abbreviations serve throughout:

$$s=1-e^{-u},\qquad G=e^{-u}+u-1,\qquad\text{so that}\quad \frac{dG}{du}=s .$$

## Problem 1: the silicon capacitance

Find $C_s=dQ/d\psi_s$ as a function of $u$.

**Predict:** the hole density is $Ne^{-\psi/V_T}$. Which multiplier turns Poisson's equation into something you can integrate once?

**Solution.** With depth $x$, Poisson's equation reads

$$\frac{d^2\psi}{dx^2}=\frac{qN}{\varepsilon_s}\left(1-e^{-\psi/V_T}\right).$$

Multiply by $d\psi/dx$ and integrate from the interior, where $\psi$ and the field vanish, to the surface. The surface field $E_s$ obeys

$$\frac{E_s^2}{2}=\frac{qN}{\varepsilon_s}\int_0^{\psi_s}\left(1-e^{-\psi/V_T}\right)d\psi=\frac{qNV_T}{\varepsilon_s}\,G .$$

Gauss's law gives $Q=\varepsilon_sE_s$, hence

$$Q^2=2q\varepsilon_sNV_T\,G .$$

Differentiating with respect to $\psi_s$ gives $2QC_s=2q\varepsilon_sN\,s$. Solve for $C_s$ and insert $Q^2$:

$$\boxed{\frac{1}{C_s^2}=\frac{2V_T}{q\varepsilon_sN}\,h(u),\qquad h=\frac{G}{s^2}}$$

At $u=0$, $h$ is understood as its limit.

## Problem 2: what the oxide does to the slope

The gate voltage is $V_G=V_{FB}+\psi_s+Q/C_{ox}$, with constant flat-band voltage $V_{FB}$ and oxide capacitance $C_{ox}$. The measured capacitance is $C=dQ/dV_G$. Express $d(1/C^2)/dV_G$ through $C_s$.

**Predict:** will $C_{ox}$ appear in the answer?

**Solution.** Differentiating $V_G$ with respect to $Q$ gives

$$\frac1C=\frac1{C_{ox}}+\frac1{C_s}.$$

The same charge increment is $dQ=C\,dV_G=C_s\,d\psi_s$, so $d\psi_s/dV_G=C/C_s$. Therefore

$$\frac{d}{dV_G}\frac1{C^2}=\frac2C\,\frac{d(1/C_s)}{d\psi_s}\,\frac{C}{C_s}=\frac{d}{d\psi_s}\frac{1}{C_s^2}.$$

The oxide capacitance cancels from the slope.

## Problem 3: the correction factor

The apparent doping is defined by

$$N_{app}=\frac{2}{q\varepsilon_s\,d(1/C^2)/dV_G}.$$

Relate it to $N$.

**Predict:** Problem 1 contains $V_T h(u)$, and $d\psi_s=V_T\,du$. What is left after differentiation?

**Solution.** The factor $V_T$ cancels, leaving

$$\frac{d}{dV_G}\frac1{C^2}=\frac{2}{q\varepsilon_sN}\,g(u),\qquad g=\frac{dh}{du}.$$

Since $dG/du=s$ and $ds/du=e^{-u}$, the quotient rule gives

$$\boxed{g=\frac{1}{1-e^{-u}}-\frac{2e^{-u}\left(e^{-u}+u-1\right)}{\left(1-e^{-u}\right)^3},\qquad N=g\,N_{app}}$$

## Problem 4: the two ends

Find $g$ for large positive $u$ and at flat band, $u=0$. Also find the apparent depth $w=\varepsilon_s/C_s$ at flat band.

**Predict:** does the apparent doping at flat band lie above or below $N$?

**Solution.** For $u\to\infty$, both $e^{-u}$ and $ue^{-u}$ vanish, so $g\to1$ and $N_{app}\to N$.

Near $u=0$,

$$G=\frac{u^2}{2}-\frac{u^3}{6}+\dots,\qquad s^2=u^2-u^3+\dots,\qquad h=\frac12+\frac u3+\dots$$

The linear coefficient gives $g(0)=1/3$. The apparent doping at flat band is thus $3N$, above the true value.

For the depth, Problem 1 gives

$$w^2=2L_D^2\,h,\qquad L_D=\sqrt{\frac{\varepsilon_sV_T}{qN}},$$

where $L_D$ is the Debye length. With $h(0)=1/2$, the flat-band depth is $w=L_D$.

## Problem 5: finding $u$ from the data

The factor $g$ needs $u$, which the capacitance meter does not display. Show that $w$ and $N_{app}$ together fix one value $u>0$ whenever

$$\rho=\frac{qN_{app}w^2}{\varepsilon_sV_T}$$

exceeds 3.

**Predict:** which unknown disappears when $N_{app}=N/g$ is inserted into $\rho$?

**Solution.** The doping disappears:

$$\rho=\frac{2h(u)}{g(u)} .$$

This ratio equals 3 at $u=0$ and grows without bound, because $g\to1$ while $h$ grows as $u$. It remains to show that it rises steadily.

Since $g=dh/du$, we have $\rho=2/(d\ln h/du)$. Thus $\rho$ rises if $d^2\ln h/du^2<0$. Differentiation gives

$$\frac{d^2\ln h}{du^2}=\frac{e^{-u}h(1+2h)-1}{h^2s^2}.$$

The numerator is negative when $h<(r-1)/4$, with $r=\sqrt{1+8e^u}$. To prove this inequality, define

$$K=\frac{s^2(r-1)}{4}-G .$$

Then $K(0)=0$, and

$$\frac{dK}{du}=\frac{s\,(r-3)^2(r-1)}{8r(r+1)}>0\quad\text{for }u>0 .$$

Hence $K>0$, the inequality holds, and $\rho$ increases strictly. Each $\rho>3$ belongs to one positive $u$.

## Problem 6: a threshold-adjust implant in silicon

An acceptor implant has raised the doping beneath a gate oxide. Does its profile peak towards the surface, or is it flat?

The model structure has an assumed oxide capacitance of 0.005 F/m². The temperature is 300 K, and the static dielectric constant of silicon is 11.7 (300 K, Ioffe Institute). Three constructed readings are given:

| Reading | $C$ (F/m²) | $d(1/C^2)/dV_G$ (m⁴ F⁻² V⁻¹) |
|---|---:|---:|
| A | 0.00313 | 3.07 × 10⁵ |
| B | 0.00258 | 4.91 × 10⁵ |
| C | 0.00208 | 5.89 × 10⁵ |

All three readings lie on the depletion side, $u>0$. Apply the locally uniform premise to each one.

**Predict:** if the implanted layer is flat, what should $N_{app}$ do as $w$ shrinks, and what should $gN_{app}$ do?

**Solution.** First remove the oxide to obtain the depth:

$$w=\varepsilon_s\left(\frac1C-\frac1{C_{ox}}\right).$$

Then compute $N_{app}$ from the slope, form $\rho$, solve $2h/g=\rho$ for $u$, and multiply $N_{app}$ by $g(u)$.

For reading A, $w=$ 12.4 nm and $N_{app}=$ 3.93 × 10¹⁷ cm⁻³. These give $\rho=$ 3.60, which exceeds 3. The root is $u=$ 0.986, where $g=$ 0.508. The corrected doping is 1.99 × 10¹⁷ cm⁻³.

The same steps give all three rows:

| Reading | $w$ (nm) | $N_{app}$ (cm⁻³) | $u$ | $g$ | $N=gN_{app}$ (cm⁻³) |
|---|---:|---:|---:|---:|---:|
| A | 12.4 | 3.93 × 10¹⁷ | 0.986 | 0.508 | 1.99 × 10¹⁷ |
| B | 19.4 | 2.45 × 10¹⁷ | 2.98 | 0.812 | 1.99 × 10¹⁷ |
| C | 29.1 | 2.05 × 10¹⁷ | 6.04 | 0.978 | 2.00 × 10¹⁷ |

From C to A, the apparent doping rises by a factor of 1.92. Read without correction, this would look like an implant peak at the surface. The corrected values differ by less than 2 percent between the largest and the smallest.

The readings therefore agree with a flat implanted layer, as the locally uniform premise requires. In this model, the apparent surface peak comes from the factor $1/g$: holes spread into the space-charge region, and the uncorrected slope formula counts their effect as extra doping.